**Oxide thickness and attenuation-length errors from Si 2p peak areas**

The program tests \(d=L_{\rm ox}\cos\theta\,\ln(1+R/R_0)\), where \(d\) is oxide thickness, \(L_{\rm ox}\) the attenuation length in the oxide, \(\theta\) the emission angle from the normal, \(R\) the oxidized-to-elemental peak ratio and \(R_0\) the thick-oxide-to-bare-silicon ratio. It asserts that the formula recovers thicknesses from numerically integrated depth signals, and that its error sensitivities agree with finite differences of numerically inverted signals. Random sampling tests the combined effect of small independent errors in the oxide and silicon attenuation lengths. For the example with fixed \(R_0=0.90\), the output gives 2.57 nm and a 10% thickness change for a 10% change in \(L_{\rm ox}\). With \(R_0\) calculated from densities and attenuation lengths, it gives 3.65 nm and changes of +4.0% and −4.4% for \(L_{\rm ox}\) changes of +10% and −10%. The program also sizes the effects of peak separation, interfacial suboxide, angle and ratio errors, and elastic scattering. The absorbed fraction in the scattering simulation is asserted to agree with the Chandrasekhar H function.

## Program and output

```python
# Result under test: oxide thickness from Si 2p photoemission,
#   d = L_ox cos(theta) ln(1 + R/R0).
# R: oxidized/elemental peak-area ratio; R0: thick oxide/bare silicon ratio.
# L_ox, L_si: effective attenuation lengths (nm); theta: angle from normal.
# n_ox, n_si: Si atoms per nm^3. R0 is either measured and held fixed,
# or calculated as n_ox L_ox/(n_si L_si). The two cases propagate errors
# differently. All material inputs are rough typical values.
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.optimize import brentq

L_ox, L_si = 3.5, 3.0
theta_deg = 30.0
cosine = np.cos(np.radians(theta_deg))
ratio = 1.2
R0_measured = 0.9
density_si, density_ox = 2.33, 2.20       # g/cm^3
molar_si, molar_ox = 28.09, 60.08         # g/mol
n_si = density_si / molar_si * N_A * 1e-21
n_ox = density_ox / molar_ox * N_A * 1e-21


def thickness(R, R0, L, c):
    return L * c * np.log1p(R / R0)


def calculated_R0(Lo, Ls):
    return n_ox * Lo / (n_si * Ls)


def share(x):
    return x / ((1 + x) * np.log1p(x))


# Independent road: depth integrals and numerical inversion
def depth_signals(d, Lo, Ls, c):
    oxide = n_ox * quad(lambda z: np.exp(-z / (Lo * c)), 0, d,
                        epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    silicon = n_si * quad(lambda z: np.exp(-d / (Lo * c) - z / (Ls * c)),
                          0, np.inf, epsabs=1e-12, epsrel=1e-11,
                          limit=200)[0]
    return oxide, silicon


def solved_thickness(R, Lo, Ls, c, fixed_R0=None):
    scale = 1.0
    if fixed_R0 is not None:
        thick = depth_signals(40 * Lo, Lo, Ls, c)[0]
        bare = depth_signals(0.0, Lo, Ls, c)[1]
        scale = fixed_R0 / (thick / bare)

    def mismatch(d):
        oxide, silicon = depth_signals(d, Lo, Ls, c)
        return scale * oxide / silicon - R
    return brentq(mismatch, 1e-7, 25.0, xtol=1e-13, rtol=1e-13)


for d_true in (0.3, 2.0, 6.0):
    for angle in (0.0, 30.0, 60.0):
        c = np.cos(np.radians(angle))
        oxide, silicon = depth_signals(d_true, L_ox, L_si, c)
        found = thickness(oxide / silicon, calculated_R0(L_ox, L_si),
                          L_ox, c)
        assert abs(found - d_true) < 1e-6

R0_calc = calculated_R0(L_ox, L_si)
d_fixed = thickness(ratio, R0_measured, L_ox, cosine)
d_calc = thickness(ratio, R0_calc, L_ox, cosine)
assert abs(solved_thickness(ratio, L_ox, L_si, cosine, R0_measured)
           - d_fixed) < 1e-7
assert abs(solved_thickness(ratio, L_ox, L_si, cosine) - d_calc) < 1e-7


# Logarithmic sensitivities from numerically inverted depth integrals
def sensitivity(which, R, fixed_R0=None):
    h = 1e-3
    values = []
    for sign in (1, -1):
        p = {"R": R, "ox": L_ox, "si": L_si}
        p[which] *= np.exp(sign * h)
        values.append(np.log(solved_thickness(
            p["R"], p["ox"], p["si"], cosine, fixed_R0)))
    return (values[0] - values[1]) / (2 * h)


s_fixed = share(ratio / R0_measured)
s_calc = share(ratio / R0_calc)
assert abs(sensitivity("ox", ratio, R0_measured) - 1) < 1e-5
assert abs(sensitivity("R", ratio, R0_measured) - s_fixed) < 1e-5
assert abs(sensitivity("ox", ratio) - (1 - s_calc)) < 1e-5
assert abs(sensitivity("si", ratio) - s_calc) < 1e-5
small_R = 0.01
small_x = small_R / R0_calc
# The next term of the thin-layer series is about 0.8*x, hence 3 percent.
assert abs(sensitivity("ox", small_R) / (small_x / 2) - 1) < 0.03
thin_d = small_R * cosine * n_si * L_si / n_ox
assert abs(solved_thickness(small_R, L_ox, L_si, cosine) / thin_d - 1) < 0.02

# Independent length errors: small random errors test the linear law
rng = np.random.default_rng(42)
spread = 0.01
Lo_draw = L_ox * (1 + spread * rng.standard_normal(400000))
Ls_draw = L_si * (1 + spread * rng.standard_normal(400000))
d_draw = thickness(ratio, calculated_R0(Lo_draw, Ls_draw), Lo_draw, cosine)
combined = np.hypot(s_calc, 1 - s_calc)
assert abs(np.std(d_draw) / d_calc / spread / combined - 1) < 0.01
u_min = brentq(lambda u: -np.expm1(-u) / u - 0.5, 0.1, 5)

# Finite 10 percent changes
fixed_changes = []
calc_changes = []
for factor in (0.9, 1.1):
    fixed_changes.append(solved_thickness(
        ratio, factor * L_ox, L_si, cosine, R0_measured) - d_fixed)
    calc_changes.append(solved_thickness(
        ratio, factor * L_ox, L_si, cosine) - d_calc)
common_change = solved_thickness(
    ratio, 1.1 * L_ox, 1.1 * L_si, cosine) / d_calc - 1
assert abs(fixed_changes[1] / d_fixed - 0.1) < 1e-6
assert abs(common_change - 0.1) < 1e-6

# Neglected difference in kinetic energy, with L proportional to E^0.75
kinetic, peak_shift, exponent = 1387.0, 4.0, 0.75
epsilon = 1 - (1 - peak_shift / kinetic) ** exponent
u_fixed = d_fixed / (L_ox * cosine)


def two_length_mismatch(d):
    u = d / (L_ox * cosine)
    return -np.expm1(-u / (1 - epsilon)) * np.exp(u) - ratio / R0_measured


d_two = brentq(two_length_mismatch, 0.1, 10, xtol=1e-13)
shift_two = d_two / d_fixed - 1
assert abs(shift_two / (-epsilon * np.exp(-u_fixed)) - 1) < 0.02

# One atomic (001) silicon layer of suboxide counted as oxide
lattice = 0.543
areal = 2 / lattice ** 2
sub_ratio = areal / (n_si * L_si * cosine)
d_sub = thickness(ratio + sub_ratio, R0_measured, L_ox, cosine) - d_fixed
angle_change = thickness(ratio, R0_measured, L_ox,
                         np.cos(np.radians(theta_deg + 1))) / d_fixed - 1
ratio_change = thickness(1.05 * ratio, R0_measured, L_ox,
                         cosine) / d_fixed - 1

# Elastic scattering: reciprocal paths enter from the detector direction.
# The inelastic-event depth distribution gives the emission depth response.
albedo, inelastic = 0.10, 3.8
samples = 2000000


def inelastic_depths(mu0):
    z = np.zeros(samples)
    mu = np.full(samples, mu0)
    stored = []
    while z.size:
        z = z + mu * inelastic * (1 - albedo) * rng.exponential(size=z.size)
        z = z[z > 0]
        scattered = rng.random(z.size) < albedo
        stored.append(z[~scattered])
        z = z[scattered]
        mu = rng.uniform(-1, 1, z.size)
    return np.concatenate(stored)


nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1) / 2, weights / 2
H = np.ones(80)
for _ in range(200):
    integral = (weights * nodes * H / (nodes[:, None] + nodes)).sum(axis=1)
    H = 1 / (np.sqrt(1 - albedo) + albedo / 2 * integral)

scatter_rows = []
for angle in (30.0, 60.0, 75.0):
    mu0 = np.cos(np.radians(angle))
    depths = inelastic_depths(mu0)
    H0 = 1 / (np.sqrt(1 - albedo)
              + albedo / 2 * np.sum(weights * nodes * H / (mu0 + nodes)))
    assert abs(depths.size / samples - H0 * np.sqrt(1 - albedo)) < 1e-3
    buried = np.mean(depths > d_fixed)
    L_eff = -d_fixed / (mu0 * np.log(buried))
    error = (L_eff * np.sqrt((1 - buried) / (buried * depths.size))
             / abs(np.log(buried)))
    scatter_rows.append((angle, L_eff, error))
assert scatter_rows[0][1] < inelastic
assert scatter_rows[2][1] > scatter_rows[0][1]

print(f"Oxide attenuation length L_ox: {L_ox:.2f} nm")
print(f"Silicon attenuation length L_si: {L_si:.2f} nm")
print(f"Emission angle: {theta_deg:.1f} deg; cosine: {cosine:.4f}")
print(f"Measured peak ratio R: {ratio:.3f}")
print(f"Mass densities Si, SiO2: {density_si:.2f}, {density_ox:.2f} g/cm3")
print(f"Molar masses Si, SiO2: {molar_si:.2f}, {molar_ox:.2f} g/mol")
print(f"Si atom density in silicon: {n_si:.2f} nm^-3")
print(f"Si atom density in oxide: {n_ox:.2f} nm^-3")
print("FIXED R0 FROM REFERENCES")
print(f"R0: {R0_measured:.3f}; x=R/R0: {ratio/R0_measured:.4f}")
print(f"ln(1+x): {u_fixed:.4f}; L_ox cos(theta): {L_ox*cosine:.4f} nm")
print(f"Thickness: {d_fixed:.3f} nm = {10*d_fixed:.2f} angstrom")
print(f"Change for L_ox -10%: {fixed_changes[0]:+.3f} nm")
print(f"Change for L_ox +10%: {fixed_changes[1]:+.3f} nm")
print(f"Relative change for L_ox +10%: "
      f"{100*fixed_changes[1]/d_fixed:+.2f} %")
print(f"Sensitivity to R, s: {s_fixed:.4f}")
print("CALCULATED R0")
print(f"R0: {R0_calc:.4f}; x=R/R0: {ratio/R0_calc:.4f}")
print(f"ln(1+x): {np.log1p(ratio/R0_calc):.4f}")
print(f"Thickness: {d_calc:.3f} nm")
print(f"Excess over fixed-R0 thickness: {100*(d_calc/d_fixed-1):.1f} %")
print(f"Sensitivity to L_si, s: {s_calc:.4f}")
print(f"Sensitivity to L_ox, 1-s: {1-s_calc:.4f}")
for percent, change in zip((-10, 10), calc_changes):
    print(f"L_ox {percent:+d}%: {change:+.3f} nm, "
          f"{100*change/d_calc:+.2f} %")
print(f"Both lengths +10%: {100*common_change:+.2f} %")
print(f"Independent 10% errors, linear law: {10*combined:.2f} %")
print(f"Smallest such error: {10/np.sqrt(2):.2f} % at u={u_min:.3f}")
print("Linear error for 10% in L_ox alone, calculated R0:")
for d in (0.5, 1.0, 2.0, 5.0, 8.0):
    x = np.expm1(d / (L_ox * cosine))
    print(f"  d={d:.1f} nm: R={R0_calc*x:.3f}, error={10*(1-share(x)):.2f} %")
print("NEGLECTED EFFECTS, FIXED-R0 EXAMPLE")
print(f"Kinetic energy: {kinetic:.0f} eV; peak shift: {peak_shift:.1f} eV")
print(f"Assumed energy exponent of L: {exponent:.2f}")
print(f"Relative L difference: {100*epsilon:.3f} %")
print(f"Thickness change from peak shift: {100*shift_two:+.3f} %")
print(f"Silicon lattice constant: {lattice:.3f} nm")
print(f"Suboxide layer: {areal:.2f} nm^-2; added R: {sub_ratio:.4f}")
print(f"Thickness change from suboxide: {d_sub:+.3f} nm, "
      f"{100*d_sub/d_fixed:+.2f} %")
print(f"Thickness change for angle +1 deg: {100*angle_change:+.2f} %")
print(f"Thickness change for R +5%: {100*ratio_change:+.2f} %")
print(f"Inelastic mean free path: {inelastic:.2f} nm; albedo: {albedo:.2f}")
for angle, L_eff, error in scatter_rows:
    print(f"Effective L at {angle:.0f} deg: {L_eff:.3f} nm, "
          f"standard error {error:.3f} nm")
print(f"Thickness bias at 30 deg using inelastic path: "
      f"{100*(inelastic/scatter_rows[0][1]-1):+.2f} %")
print("every check passed")
```

Printed output:

```
Oxide attenuation length L_ox: 3.50 nm
Silicon attenuation length L_si: 3.00 nm
Emission angle: 30.0 deg; cosine: 0.8660
Measured peak ratio R: 1.200
Mass densities Si, SiO2: 2.33, 2.20 g/cm3
Molar masses Si, SiO2: 28.09, 60.08 g/mol
Si atom density in silicon: 49.95 nm^-3
Si atom density in oxide: 22.05 nm^-3
FIXED R0 FROM REFERENCES
R0: 0.900; x=R/R0: 1.3333
ln(1+x): 0.8473; L_ox cos(theta): 3.0311 nm
Thickness: 2.568 nm = 25.68 angstrom
Change for L_ox -10%: -0.257 nm
Change for L_ox +10%: +0.257 nm
Relative change for L_ox +10%: +10.00 %
Sensitivity to R, s: 0.6744
CALCULATED R0
R0: 0.5150; x=R/R0: 2.3299
ln(1+x): 1.2030
Thickness: 3.646 nm
Excess over fixed-R0 thickness: 42.0 %
Sensitivity to L_si, s: 0.5816
Sensitivity to L_ox, 1-s: 0.4184
L_ox -10%: -0.160 nm, -4.40 %
L_ox +10%: +0.145 nm, +3.99 %
Both lengths +10%: +10.00 %
Independent 10% errors, linear law: 7.16 %
Smallest such error: 7.07 % at u=1.594
Linear error for 10% in L_ox alone, calculated R0:
  d=0.5 nm: R=0.092, error=0.78 %
  d=1.0 nm: R=0.201, error=1.48 %
  d=2.0 nm: R=0.481, error=2.68 %
  d=5.0 nm: R=2.166, error=5.10 %
  d=8.0 nm: R=6.697, error=6.48 %
NEGLECTED EFFECTS, FIXED-R0 EXAMPLE
Kinetic energy: 1387 eV; peak shift: 4.0 eV
Assumed energy exponent of L: 0.75
Relative L difference: 0.216 %
Thickness change from peak shift: -0.093 %
Silicon lattice constant: 0.543 nm
Suboxide layer: 6.78 nm^-2; added R: 0.0523
Thickness change from suboxide: +0.075 nm, +2.90 %
Thickness change for angle +1 deg: -1.02 %
Thickness change for R +5%: +3.32 %
Inelastic mean free path: 3.80 nm; albedo: 0.10
Effective L at 30 deg: 3.546 nm, standard error 0.003 nm
Effective L at 60 deg: 3.590 nm, standard error 0.003 nm
Effective L at 75 deg: 3.770 nm, standard error 0.004 nm
Thickness bias at 30 deg using inelastic path: +7.15 %
every check passed
```
